**Negative Mulliken populations in a doubly occupied metal–oxygen orbital**

For $\psi=c_O\phi_O+c_M\phi_M$ with overlap $S>0$ and $c_M=-xc_O$, the Mulliken metal population is $q_M=2x(x-S)/(1-2xS+x^2)$, which is negative for $0<x<S$. The program asserts this formula against numerical integration of explicit Gaussian functions, and the range $1\mp1/\sqrt{1-S^2}$ against numerical optimization. It also asserts that the Löwdin-orthogonalized oxygen orbital gives the minimum. For 4000 random two-level eigenstates of energy $E$, it asserts that $q_M<0$ when the coupling $\beta$ lies between $S\varepsilon_M$ and $SE$, and not otherwise, where $\varepsilon_M$ is the energy of the metal function. The example with $S=0.295$ and $x=0.10$ gives $q_M=-0.041$ and an oxygen population of 2.041. In three Hartree–Fock calculations on bent HfO₂, single Hf basis functions reach about −0.28, almost entirely through overlap with other functions on Hf rather than with oxygen. The population summed over the Hf atom stays positive in every canonical occupied orbital, but rotating the occupied orbitals among themselves, which leaves the wavefunction unchanged, can make it negative. The program also asserts the general range for a group of functions by comparing direct eigenvalues with a singular-value formula.

## Program and output

```python
"""
Result under test: a doubly occupied orbital psi = cO*phiO + cM*phiM with
overlap S > 0 and cM = -x*cO has the Mulliken metal population
    qM = 2 x (x - S) / (1 - 2 x S + x^2),
which is negative for 0 < x < S. Its full range is 1 -/+ 1/sqrt(1 - S^2).
For an eigenstate of energy E, qM < 0 exactly when the coupling beta lies
strictly between S*eM and S*E (eM: energy of the metal function).
Populations are in electrons, lengths in angstrom, energies in eV.
A bent HfO2 molecule (restricted Hartree-Fock) shows the effect of real bases.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def matrix_power(matrix, power):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors * values**power) @ vectors.T


def mulliken(coefficients, overlap):
    """Gross populations of one doubly occupied orbital, from the definition."""
    c = coefficients / np.sqrt(coefficients @ overlap @ coefficients)
    return 2 * c * (overlap @ c)


def lowdin(coefficients, overlap):
    c = coefficients / np.sqrt(coefficients @ overlap @ coefficients)
    return 2 * (matrix_power(overlap, 0.5) @ c)**2


def metal_formula(x, S):
    return 2 * x * (x - S) / (1 - 2 * x * S + x**2)


# ---- explicit functions in space: oxygen at z = 0, metal at z = R ----
a_metal, b_oxygen, R, x = 0.5, 1.0, 2.1, 0.10
nodes, weights = np.polynomial.legendre.leggauss(100)


def interval(low, high):
    return (high - low) / 2 * nodes + (high + low) / 2, (high - low) / 2 * weights


rho, w_rho = interval(0.0, 9.0)
z_left, w_left = interval(-9.0, R / 2)
z_right, w_right = interval(R / 2, R + 9.0)
z = np.concatenate([z_left, z_right])
w_z = np.concatenate([w_left, w_right])
volume = 2 * np.pi * (rho * w_rho)[:, None] * w_z[None, :]
r2 = rho[:, None]**2
phi_M = (2 * a_metal / np.pi)**0.75 * np.exp(-a_metal * (r2 + (z - R)**2))
phi_O = ((2 * b_oxygen / np.pi)**0.75 * 2 * np.sqrt(b_oxygen) * z
         * np.exp(-b_oxygen * (r2 + z**2)))
assert abs(np.sum(volume * phi_M**2) - 1) < 1e-9
assert abs(np.sum(volume * phi_O**2) - 1) < 1e-9
S = np.sum(volume * phi_M * phi_O)
total = a_metal + b_oxygen
S_analytic = (2 * np.sqrt(b_oxygen) * a_metal * R / total
              * (2 * np.sqrt(a_metal * b_oxygen) / total)**1.5
              * np.exp(-a_metal * b_oxygen * R**2 / total))
assert abs(S - S_analytic) < 1e-9

unnormalized = phi_O - x * phi_M
cO = 1 / np.sqrt(np.sum(volume * unnormalized**2))
cM = -x * cO
density = 2 * (cO * phi_O + cM * phi_M)**2
net_M = 2 * np.sum(volume * (cM * phi_M)**2)
net_O = 2 * np.sum(volume * (cO * phi_O)**2)
shared = 4 * np.sum(volume * cM * phi_M * cO * phi_O)
q_M, q_O = net_M + shared / 2, net_O + shared / 2
assert abs(q_M - metal_formula(x, S)) < 1e-9
assert q_M < 0 and q_O > 2
assert abs(np.sum(volume * density) - q_M - q_O) < 1e-9
metal_side = z > R / 2
side_psi = np.sum((volume * density)[:, metal_side])
side_O = np.sum((volume * 2 * phi_O**2)[:, metal_side])

print(f"metal s exponent {a_metal:.2f} 1/angstrom^2")
print(f"oxygen p exponent {b_oxygen:.2f} 1/angstrom^2")
print(f"distance {R:.2f} angstrom")
print(f"overlap S {S:.5f}")
print(f"chosen x = -cM/cO {x:.2f}")
print(f"cO {cO:.5f}, cM {cM:.5f}")
print(f"net metal term {net_M:.5f} electrons")
print(f"net oxygen term {net_O:.5f} electrons")
print(f"whole overlap term {shared:.5f} electrons")
print(f"Mulliken metal {q_M:.5f}, oxygen {q_O:.5f} electrons")
print(f"metal side of midplane, psi {side_psi:.5f} electrons")
print(f"metal side of midplane, phiO only {side_O:.5f} electrons")

# ---- sign, extremes and the Lowdin orbital ----
S2 = np.array([[1.0, S], [S, 1.0]])          # order: metal, oxygen
for trial in np.linspace(-1.5, 1.5, 62):
    direct = mulliken(np.array([-trial, 1.0]), S2)[0]
    assert (direct < 0) == (0 < trial < S)
assert abs(mulliken(np.array([-S, 1.0]), S2)[0]) < 1e-12


def metal_at_angle(angle):
    return mulliken(np.array([np.sin(angle), np.cos(angle)]), S2)[0]


lowest = minimize_scalar(metal_at_angle, bounds=(-0.7, 0.2), method="bounded",
                         options={"xatol": 1e-10})
highest = minimize_scalar(lambda t: -metal_at_angle(t), bounds=(1.2, 2.4),
                          method="bounded", options={"xatol": 1e-10})
x_best = (1 - np.sqrt(1 - S**2)) / S
q_min = 1 - 1 / np.sqrt(1 - S**2)
q_max = 1 + 1 / np.sqrt(1 - S**2)
assert abs(lowest.fun - q_min) < 1e-9
assert abs(-highest.fun - q_max) < 1e-9
assert abs(-np.tan(lowest.x) - x_best) < 1e-5
lowdin_orbital = matrix_power(S2, -0.5)[:, 1]
assert abs(-lowdin_orbital[0] / lowdin_orbital[1] - x_best) < 1e-12
assert abs(mulliken(lowdin_orbital, S2)[0] - q_min) < 1e-12
assert lowdin(lowdin_orbital, S2)[0] < 1e-12
lowdin_example = lowdin(np.array([-x, 1.0]), S2)
print(f"x at the minimum {x_best:.5f}")
print(f"metal range {q_min:.5f} to {q_max:.5f} electrons")
print(f"small-S estimate of minimum {-S**2 / 2:.5f} electrons")
print(f"Lowdin metal at chosen x {lowdin_example[0]:.5f} electrons")

# ---- eigenstates: random test of the coupling criterion ----
random = np.random.default_rng(7)
negative_count = 0
for _ in range(2000):
    s = random.uniform(0.05, 0.6)
    eM, eO = random.uniform(-30, 5, 2)
    beta = random.uniform(-12, 4)
    overlap = np.array([[1, s], [s, 1]])
    energies, vectors = eigh(np.array([[eM, beta], [beta, eO]]), overlap)
    for k in range(2):
        between = (beta - s * eM) * (beta - s * energies[k]) < 0
        population = mulliken(vectors[:, k], overlap)[0]
        if abs(population) > 1e-9:
            assert (population < 0) == between
            negative_count += population < 0
assert 0 < negative_count < 4000
print(f"random eigenstates with qM < 0: {negative_count} of 4000")

for name, eM, eO, beta, state in (("empty metal above", -4.0, -8.0, -2.0, 0),
                                  ("filled metal below", -30.0, -8.0, -5.0, 1)):
    energies, vectors = eigh(np.array([[eM, beta], [beta, eO]]), S2)
    both = [mulliken(vectors[:, k], S2)[0] for k in range(2)]
    E = energies[state]
    ratio = -vectors[0, state] / vectors[1, state]
    assert both[state] < 0 and abs(sum(both) - 2) < 1e-10
    assert abs(ratio + (beta - E * S) / (E - eM)) < 1e-9
    print(f"{name}: eM {eM:.1f}, eO {eO:.1f}, beta {beta:.1f} eV")
    print(f"  E {E:.4f}, S*eM {S * eM:.4f}, S*E {S * E:.4f} eV")
    print(f"  x {ratio:.5f}, qM {both[state]:.5f} electrons")
    print(f"  qM of the other eigenstate {both[1 - state]:.5f} electrons")


# ---- real molecule: bent HfO2, restricted Hartree-Fock ----
def hafnium_dioxide(bond, oxygen_basis, angle=110.0):
    half = np.radians(angle / 2)
    y, height = bond * np.sin(half), bond * np.cos(half)
    mol = gto.M(atom=[["Hf", (0, 0, 0)], ["O", (0, y, height)],
                      ["O", (0, -y, height)]],
                basis={"Hf": "def2-svp", "O": oxygen_basis},
                ecp={"Hf": "def2-svp"}, unit="Angstrom", verbose=0)
    field = scf.RHF(mol)
    field.max_cycle = 150
    field.kernel()
    if not field.converged:
        orbitals, occupation = field.mo_coeff, field.mo_occ
        field = field.newton()
        field.kernel(orbitals, occupation)
    assert field.converged
    overlap = mol.intor_symmetric("int1e_ovlp")
    occupied = field.mo_coeff[:, field.mo_occ > 0]
    n_occ = occupied.shape[1]
    pops = 2 * occupied * (overlap @ occupied)
    library_pops = field.mulliken_pop(verbose=0)[0]
    assert np.allclose(pops.sum(axis=1), library_pops, atol=1e-7)
    start, stop = mol.aoslice_by_atom()[0, 2:]
    hf = slice(start, stop)
    group = pops[hf].sum(axis=0)
    lowdin_pops = 2 * (matrix_power(overlap, 0.5) @ occupied)**2
    lowdin_group = lowdin_pops[hf].sum(axis=0)
    assert lowdin_group.min() > -1e-8 and lowdin_group.max() < 2 + 1e-8

    # range of a group population: direct eigenvalues against singular value
    projector = np.zeros(len(overlap))
    projector[hf] = 1
    form = (projector[:, None] * overlap + overlap * projector[None, :]) / 2
    limits = 2 * eigh(form, overlap, eigvals_only=True)[[0, -1]]
    inside = projector > 0
    cross = (matrix_power(overlap[np.ix_(inside, inside)], -0.5)
             @ overlap[np.ix_(inside, ~inside)]
             @ matrix_power(overlap[np.ix_(~inside, ~inside)], -0.5))
    s_max = np.linalg.svd(cross, compute_uv=False)[0]
    spread = 1 / np.sqrt(1 - s_max**2)
    assert np.allclose(limits, [1 - spread, 1 + spread], rtol=1e-5, atol=1e-6)
    assert limits[0] - 1e-7 <= group.min() and group.max() <= limits[1] + 1e-7

    hf_pops = pops[hf]
    function, orbital = np.unravel_index(np.argmin(hf_pops), hf_pops.shape)
    assert hf_pops[function, orbital] < 0
    label = " ".join(mol.ao_labels()[start + function].split()[1:])
    k = int(np.argmin(group))
    gap = (field.mo_energy[n_occ] - field.mo_energy[n_occ - 1]) * HARTREE_EV
    print(f"HfO2 {bond:.2f} angstrom, {angle:.0f} deg, O basis {oxygen_basis}")
    print(f"  occupied orbitals {n_occ}, HF orbital gap {gap:.2f} eV")
    print(f"  lowest Hf group pop. {group[k]:.5f} electrons (MO {k + 1})")
    print(f"  that MO: {field.mo_energy[k] * HARTREE_EV:.2f} eV, "
          f"Lowdin Hf {lowdin_group[k]:.5f} electrons")
    print(f"  MOs with Hf group below -0.0001: {np.sum(group < -1e-4)}")
    print(f"  lowest Hf function pop. {hf_pops[function, orbital]:.5f} "
          f"({label}, MO {orbital + 1})")
    print(f"  total Hf charge: Mulliken {mol.atom_charge(0) - group.sum():.3f}, "
          f"Lowdin {mol.atom_charge(0) - lowdin_group.sum():.3f} e")
    print(f"  s {s_max:.5f}, range {limits[0]:.3f} to {limits[1]:.3f} electrons")


hafnium_dioxide(1.80, "def2-svp")
hafnium_dioxide(1.80, "aug-cc-pvdz")
hafnium_dioxide(2.10, "def2-svp")

print("done: every assertion held")
```

Output:

```
metal s exponent 0.50 1/angstrom^2
oxygen p exponent 1.00 1/angstrom^2
distance 2.10 angstrom
overlap S 0.29468
chosen x = -cM/cO 0.10
cO 1.02540, cM -0.10254
net metal term 0.02103 electrons
net oxygen term 2.10291 electrons
whole overlap term -0.12394 electrons
Mulliken metal -0.04094, oxygen 2.04094 electrons
metal side of midplane, psi 0.18372 electrons
metal side of midplane, phiO only 0.22046 electrons
x at the minimum 0.15069
metal range -0.04647 to 2.04647 electrons
small-S estimate of minimum -0.04342 electrons
Lowdin metal at chosen x 0.00528 electrons
random eigenstates with qM < 0: 440 of 4000
empty metal above: eM -4.0, eO -8.0, beta -2.0 eV
  E -8.0334, S*eM -1.1787, S*E -2.3673 eV
  x 0.09106, qM -0.03885 electrons
  qM of the other eigenstate 2.03885 electrons
filled metal below: eM -30.0, eO -8.0, beta -5.0 eV
  E -7.6635, S*eM -8.8404, S*E -2.2583 eV
  x 0.12275, qM -0.04477 electrons
  qM of the other eigenstate 2.04477 electrons
HfO2 1.80 angstrom, 110 deg, O basis def2-svp
  occupied orbitals 14, HF orbital gap 8.89 eV
  lowest Hf group pop. 0.00089 electrons (MO 2)
  that MO: -557.02 eV, Lowdin Hf 0.00154 electrons
  MOs with Hf group below -0.0001: 0
  lowest Hf function pop. -0.27788 (Hf 6s, MO 3)
  total Hf charge: Mulliken 1.260, Lowdin 0.768 e
  s 0.97243, range -3.288 to 5.288 electrons
HfO2 1.80 angstrom, 110 deg, O basis aug-cc-pvdz
  occupied orbitals 14, HF orbital gap 8.84 eV
  lowest Hf group pop. 0.00038 electrons (MO 2)
  that MO: -557.50 eV, Lowdin Hf 0.00423 electrons
  MOs with Hf group below -0.0001: 0
  lowest Hf function pop. -0.27832 (Hf 6s, MO 3)
  total Hf charge: Mulliken 1.987, Lowdin 1.574 e
  s 0.99621, range -10.493 to 12.493 electrons
HfO2 2.10 angstrom, 110 deg, O basis def2-svp
  occupied orbitals 14, HF orbital gap 7.72 eV
  lowest Hf group pop. 0.00074 electrons (MO 1)
  that MO: -557.76 eV, Lowdin Hf 0.00056 electrons
  MOs with Hf group below -0.0001: 0
  lowest Hf function pop. -0.28123 (Hf 6s, MO 3)
  total Hf charge: Mulliken 1.387, Lowdin 1.031 e
  s 0.93047, range -1.730 to 3.730 electrons
done: every assertion held
```
